# G0W0 from restricted Hartree-Fock for the half-filled Hubbard dimer

**Question**

I am working through \(G_0W_0\) for the Hubbard dimer with two electrons,

\[
H=-t\sum_\sigma\left(c^\dagger_{1\sigma}c_{2\sigma}+c^\dagger_{2\sigma}c_{1\sigma}\right)+U\sum_i n_{i\uparrow}n_{i\downarrow},\qquad t,U>0,
\]

starting from spin-restricted Hartree-Fock. The exercise says that the screened interaction has a pole at \(h=\sqrt{4t^2+4tU}\) with residue \(U^2t/h\), and asks for the quasiparticle and satellite energies in closed form.

I already fail at the pole. Since \(U\) acts between opposite spins, I connect only bubbles of opposite spin, and I get \(\sqrt{4t^2+2tU}\). I also don't see how to avoid counting the Hartree-Fock exchange twice, or how to tell which root is the quasiparticle. How does the calculation go, and how good is the result?

**Answer**

Your pole is correct for the interaction you used. The exercise uses another form of the same Hamiltonian. Because \(c_{i\sigma}c_{i\sigma}=0\),

\[
U n_{i\uparrow}n_{i\downarrow}=\frac U2\sum_{\sigma\sigma'}c^\dagger_{i\sigma}c^\dagger_{i\sigma'}c_{i\sigma'}c_{i\sigma}.
\]

The equal-spin terms on the right vanish as operators. The RPA keeps bubbles but not the exchange diagrams that would cancel these terms, so its result depends on the form chosen. The spin-independent \(W\) of the exercise belongs to the right-hand form, in which \(U\) connects bubbles of either spin. I use it below, with \(\hbar=1\) and zero temperature.

**Hartree-Fock**

Each site holds half an electron of each spin. The Hartree potential is \(U(\tfrac12+\tfrac12)=U\), and exchange contributes \(-U/2\). Adding the hopping gives

\[
\varepsilon_b=\frac U2-t,\qquad \varepsilon_a=\frac U2+t,
\]

for the occupied bonding orbital \((1,1)/\sqrt2\) and the empty antibonding orbital \((1,-1)/\sqrt2\). With \(s_{ij}=(-1)^{i-j}\), the time-ordered propagator of one spin is

\[
G_{ij}(\omega)=\frac12\left[\frac1{\omega-\varepsilon_b-i\eta}+\frac{s_{ij}}{\omega-\varepsilon_a+i\eta}\right].
\]

**The bubble and the screening pole**

Summed over two spins, the polarization is

\[
P_{ij}(\omega)=-2i\int\frac{d\omega'}{2\pi}\,G_{ij}(\omega+\omega')G_{ji}(\omega').
\]

Products of two bonding or two antibonding terms have both poles in the same half-plane and integrate to zero. For the two mixed products, close the contour in the upper half-plane:

\[
\int\frac{d\omega'}{2\pi}\frac1{(\omega+\omega'-\varepsilon_a+i\eta)(\omega'-\varepsilon_b-i\eta)}=\frac{i}{\omega-2t+i\eta},
\]

\[
\int\frac{d\omega'}{2\pi}\frac1{(\omega+\omega'-\varepsilon_b-i\eta)(\omega'-\varepsilon_a+i\eta)}=\frac{-i}{\omega+2t-i\eta}.
\]

Each carries the prefactor \(s_{ij}/4\). Since \(-2i\cdot i/4=1/2\),

\[
P_{ij}=\frac{s_{ij}}2\left[\frac1{\omega-2t}-\frac1{\omega+2t}\right]=\frac{2t\,s_{ij}}{\omega^2-4t^2}.
\]

The matrix \(s\) has eigenvalue 0 on \((1,1)\) and 2 on \((1,-1)\). A uniform potential therefore causes no screening, while a potential difference between the sites moves charge. In the antisymmetric channel \(P_-=4t/(\omega^2-4t^2)\), and \(W=U+UPW\) gives

\[
W_-=\frac{U}{1-UP_-}=\frac{U(\omega^2-4t^2)}{\omega^2-4t^2-4tU}
=U+\frac{4tU^2}{\omega^2-h^2},\qquad h^2=4t^2+4tU.
\]

The last step writes the numerator as \(U(\omega^2-h^2)+4tU^2\).

Your version has \(P_-/2\) for each spin and an interaction matrix with \(U\) only off the diagonal in spin space. Its charge eigenvalue is \(U\), so the pole condition is \(1=UP_-/2\), or \(\omega^2=4t^2+2tU\). The same matrix has the spin eigenvalue \(-U\), which gives a second pole at \(\omega^2=4t^2-2tU\); this is negative for \(U>2t\). With \(U\) in all four spin entries, the charge eigenvalue is \(2U\), the spin eigenvalue is zero, and \(h\) follows.

The projector on the antisymmetric channel is \(s/2\). Returning to sites and using partial fractions,

\[
W_{ij}=U\delta_{ij}+\frac{2tU^2s_{ij}}{\omega^2-h^2}
=U\delta_{ij}+R\,s_{ij}\left[\frac1{\omega-h+i\eta}-\frac1{\omega+h-i\eta}\right],\qquad R=\frac{U^2t}{h}.
\]

So \(R\) is the residue of \(W_{11}\) at \(+h\). That of \(W_{12}\) is \(-R\), and that of \(W_-\) is \(2R\).

**The self-energy, without double counting**

In the site basis the GW self-energy is an element-by-element product:

\[
\Sigma_{ij}(\omega)=i\int\frac{d\omega'}{2\pi}e^{i\omega'0^+}G_{ij}(\omega+\omega')W_{ij}(\omega').
\]

For the static part \(U\delta_{ij}\), the convergence factor closes the contour above. This picks up the occupied pole and gives \(i\cdot i\cdot\frac12U\delta_{ij}=-\frac U2\delta_{ij}\). That is the Fock exchange already contained in \(\varepsilon_b\) and \(\varepsilon_a\), so only the frequency-dependent part of \(W\) is added.

In that part, a product again survives only if its poles lie in opposite half-planes. The bonding term of \(G\) pairs with \(1/(\omega'-h+i\eta)\), and the pole at \(\omega'=\varepsilon_b-\omega+i\eta\) gives

\[
i\cdot i\,\frac1{\varepsilon_b-\omega-h}=\frac1{\omega-\varepsilon_b+h}.
\]

The antibonding term pairs with \(-1/(\omega'+h-i\eta)\), and the pole at \(\omega'=-h+i\eta\) gives

\[
i\cdot i\,\frac{-1}{\omega-h-\varepsilon_a}=\frac1{\omega-\varepsilon_a-h}.
\]

With the factors \(\frac12\), \(R\) and \(s_{ij}\), and with \(s_{ij}^2=1\),

\[
\Sigma^c_{ij}=\frac R2\left[\frac{s_{ij}}{\omega-\varepsilon_b+h}+\frac1{\omega-\varepsilon_a-h}\right].
\]

The matrix \(s\) has eigenvalue 0 on the bonding and 2 on the antibonding orbital. For the matrix of ones it is the reverse. Hence \(\Sigma^c\) is diagonal in the orbitals:

\[
\Sigma_b=\frac{R}{\omega-\varepsilon_a-h},\qquad \Sigma_a=\frac{R}{\omega-\varepsilon_b+h}.
\]

The charge oscillation is odd under exchange of the sites, so it couples each orbital to the other one.

**Quasiparticles and satellites**

For the bonding orbital let \(x=\omega-\varepsilon_b\) and \(A=h+2t\). The Dyson equation \(x=\Sigma_b\) reads

\[
x(x-A)=R,\qquad x_\mp=\frac{A\mp D}2,\qquad D=\sqrt{(h+2t)^2+4R}.
\]

When \(U\to0\), \(R\to0\) and \(D\to A\). The root \(x_-\) then goes to zero, the Hartree-Fock level, so it is the quasiparticle. The other root goes to the self-energy pole \(x=A\) and is the satellite. Adding \(\varepsilon_b=U/2-t\),

\[
\omega_b^{\rm qp}=\frac U2+\frac h2-\frac D2,\qquad
\omega_b^{\rm sat}=\frac U2+\frac h2+\frac D2 .
\]

For the antibonding orbital, \(y=\omega-\varepsilon_a\) obeys \(y(y+A)=R\), so \(y=(-A\pm D)/2\) and

\[
\omega_a^{\rm qp}=\frac U2-\frac h2+\frac D2,\qquad
\omega_a^{\rm sat}=\frac U2-\frac h2-\frac D2 .
\]

The quasiparticle gap is \(\omega_a^{\rm qp}-\omega_b^{\rm qp}=D-h\).

The weights are residues of \(G_b=1/(x-\Sigma_b)=(x-A)/[(x-x_-)(x-x_+)]\):

\[
Z=\frac{x_--A}{x_--x_+}=\frac{A-x_-}{D}=\frac12\left(1+\frac{h+2t}{D}\right),\qquad
\frac{x_+-A}{D}=\frac12\left(1-\frac{h+2t}{D}\right)=1-Z .
\]

The antibonding weights are the same by particle-hole symmetry about \(U/2\).

**Numbers for \(U=3t\)**

In units of \(t\), \(h=\sqrt{4+12}=4\), \(R=9/4=2.25\) and \(D=\sqrt{6^2+9}=6.708\). Therefore

\[
\omega_b=1.5+2\mp3.354=0.146,\ 6.854,\qquad
\omega_a=1.5-2\pm3.354=2.854,\ -3.854 .
\]

The quasiparticle weight is \(Z=\frac12(1+6/6.708)=0.947\). The gap is \(6.708-4=2.708\), compared with 2 in Hartree-Fock.

**Comparison with the exact solution**

The two-electron ground state mixes \(|bb\rangle\) and \(|aa\rangle\), whose energies are \(U/2\mp2t\) and whose coupling is \(U/2\). With \(c=\sqrt{U^2+16t^2}\), its energy is \(E_0=(U-c)/2\), and the weight of \(|bb\rangle\) is \(\frac12(1+4t/c)\). The lowest energies with one and three electrons are \(-t\) and \(U-t\), so the exact gap is

\[
(-t)+(U-t)-2E_0=c-2t .
\]

Removing a bonding electron from \(|bb\rangle\) leaves energy \(-t\). Adding one to \(|aa\rangle\) gives energy \(U+t\). The exact bonding poles are thus \(E_0+t\) and \(U+t-E_0\), or \(x_{1,2}=2t\mp c/2\) relative to \(\varepsilon_b\). Their sum is \(4t\) and their product is \(4t^2-c^2/4=-U^2/4\). With weights \(\frac12(1\pm4t/c)\), the numerator of \(G_b\) is \(x-4t\), so

\[
G_b^{\rm exact}=\frac{x-4t}{x(x-4t)-U^2/4},\qquad
\Sigma_b^{\rm exact}=\frac{U^2/4}{x-4t}=\frac{U^2/4}{\omega-\varepsilon_a-2t}.
\]

At \(U=3t\) the exact gap is \(3t\), so \(G_0W_0\) is about 10% too small relative to it. The exact quasiparticle weight is 0.90.

This value of \(U\) is instructive. The odd singlet has energy \(U\), so the exact charge excitation is \(U-E_0=(U+c)/2=4t\), equal to \(h\). The self-energy numerators also agree, since \(R=U^2/4=2.25t^2\). Both agreements are accidents of this value: \(R=U^2t/h\) equals \(U^2/4\) only when \(h=4t\), that is \(U=3t\), and \(h\) differs from \((U+c)/2\) elsewhere (2.828\(t\) against 2.562\(t\) at \(U=t\), 6.000\(t\) against 8.472\(t\) at \(U=8t\)). Nor is \(W\) itself exact here: the exact residue of \(W_{11}\), which is \(U^2\) times the squared matrix element of \(n_1\) between the ground state and the odd singlet, is \(1.8t^2\) by diagonalization, not \(R\). The self-energy pole does not agree either: in \(G_0W_0\) it lies at \(\varepsilon_a+h=6.5t\) instead of \(\varepsilon_a+2t=4.5t\). Here the whole error of the spectrum comes from that displacement. A correct screening energy does not guarantee a correct self-energy.

For small \(U\), \(h\to2t\) and \(R\to U^2/2\), so

\[
D-h\approx 2t+\frac{2R}{h+2t}\approx2t+\frac{U^2}{4t},\qquad
c-2t\approx2t+\frac{U^2}{8t}.
\]

The \(G_0W_0\) correction is twice the exact one at this order. The orbital integral is \(K=U\sum_i\phi_{b,i}^2\phi_{a,i}^2=U/2\). The bubble, with two spins, contributes \(2K^2=U^2/2\) to the self-energy numerator. Second-order exchange, absent from GW, contributes \(-K^2\) and leaves the exact \(U^2/4\). It removes the equal-spin part of the bubble, which is the part your opposite-spin counting left out.

For large \(U\), \(h\approx2\sqrt{tU}\) and \(4R\approx2U^{3/2}t^{1/2}\), which outgrows \(h^2\). The \(G_0W_0\) gap then grows as \(\sqrt2\,U^{3/4}t^{1/4}\), while the exact gap grows as \(U\). The error changes sign at \(U\approx1.46t\):

| \(U/t\) | \(G_0W_0\) gap \(/t\) | exact gap \(/t\) |
|---|---|---|
| 1 | 2.144 | 2.123 |
| 2 | 2.407 | 2.472 |
| 8 | 4.328 | 6.944 |

**A limit on the starting point**

Let the up-spin orbital be \((\cos\alpha,\sin\alpha)\) and the down-spin orbital \((\sin\alpha,\cos\alpha)\). With \(p=\sin2\alpha\), the energy of this determinant is

\[
E(p)=-2tp+\frac U2p^2,\qquad 0\le p\le1 .
\]

The restricted state is \(p=1\). For \(U>2t\) the minimum moves to \(p=2t/U\), so the restricted state is unstable towards spin polarization. The closed formulas still hold for the restricted reference, including the example at \(U=3t\), but a polarized Hartree-Fock reference would require a new calculation.

The numerical check checks the bubble and the self-energy by numerical integration, and the exact results by diagonalization.

## Calculated quantities

```
hopping t: 1.0000 t
repulsion U: 3.0000 t
HF bonding level: 0.5000 t
HF antibonding level: 2.5000 t
HF gap: 2.0000 t
screening pole h: 4.0000 t
residue R of W_11 at +h: 2.2500 t^2
static W_11: 1.8750 t
static W_12: 1.1250 t
root D: 6.7082 t
G0W0 bonding quasiparticle: 0.1459 t
G0W0 bonding satellite: 6.8541 t
G0W0 antibonding quasiparticle: 2.8541 t
G0W0 antibonding satellite: -3.8541 t
G0W0 quasiparticle weight: 0.9472 (no unit)
G0W0 satellite weight: 0.0528 (no unit)
G0W0 gap: 2.7082 t
exact bonding quasiparticle: 0.0000 t
exact bonding satellite: 5.0000 t
exact antibonding quasiparticle: 3.0000 t
exact antibonding satellite: -2.0000 t
exact quasiparticle weight: 0.9000 (no unit)
exact satellite weight: 0.1000 (no unit)
exact gap: 3.0000 t
exact charge excitation: 4.0000 t
exact residue of W_11: 1.8000 t^2
G0W0 bonding self-energy pole: 6.5000 t
exact bonding self-energy pole: 4.5000 t
exact self-energy numerator: 2.2500 t^2
charge mode, opposite-spin U only: 3.1623 t
restricted HF unstable above U: 2.0000 t
G0W0 and exact gaps cross at U: 1.4595 t
h and exact charge excitation cross at U: 3.0000 t
G0W0 gap correction / U^2, U=0.001t: 0.2498 1/t
exact gap correction / U^2, U=0.001t: 0.1250 1/t
G0W0 gap / (sqrt2 U^(3/4) t^(1/4)), U=1e12 t: 0.9986 (no unit)
scan, all in t: U, h, exact charge exc., G0W0 gap, exact gap
0.5 2.4495 2.2656 2.0456 2.0311
1.0 2.8284 2.5616 2.1443 2.1231
2.0 3.4641 3.2361 2.4075 2.4721
3.0 4.0000 4.0000 2.7082 3.0000
4.0 4.4721 4.8284 3.0245 3.6569
8.0 6.0000 8.4721 4.3280 6.9443
```
